# Prefactor and barrier from a single desorption peak: a program that tests the result

```python
"""First-order thermal desorption: barrier inferred from one peak temperature.

Result under test: for -d(theta)/dt = nu*theta*exp(-E/(R*T)), heated at beta,
a peak at Tp implies E = R*Tp*W(nu*Tp/beta), W being the Lambert function.
At Tp = 300 K and beta = 1 K/s, changing nu from 1e13 to 1e17 per second
raises E by about 22 kJ/mol.
Symbols: theta coverage, nu prefactor, E molar barrier, x = E/(R*Tp).
Energies are in J/mol internally and printed in kJ/mol.
"""
import numpy as np
from scipy.constants import R, k as kB, h, c, N_A, e, atomic_mass
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import lambertw

TP, BETA = 300.0, 1.0
NU = (1e13, 1e17)
GRID = np.linspace(200.0, 400.0, 2001)


def barrier(nu, peak_temperature=TP, beta=BETA):
    return R * peak_temperature * lambertw(nu * peak_temperature / beta).real


def trace(E, nu, beta=BETA, theta0=1.0, w=0.0, n=0.0, rho=0.0):
    """Log desorption rate on GRID, by integration of the rate equation.

    w: barrier drop per monolayer; n: temperature exponent of the prefactor;
    rho: readsorption flow divided by pumping flow for an empty surface.
    """
    def log_k(T, y):
        theta = np.exp(y)
        return (np.log(nu) + n * np.log(T / TP) - (E - w * theta) / (R * T)
                - np.log1p(rho * (1 - theta)))
    sol = solve_ivp(lambda T, y: -np.exp(log_k(T, y)) / beta,
                    (GRID[0], GRID[-1]), [np.log(theta0)], method="LSODA",
                    t_eval=GRID, rtol=1e-9, atol=1e-9)
    assert sol.success
    return sol.y[0] + log_k(GRID, sol.y[0])


def locate_peak(log_signal):
    """Maximum refined by a parabola through three grid points."""
    i = int(np.argmax(log_signal))
    assert 0 < i < len(GRID) - 1
    a, b, d = log_signal[i - 1:i + 2]
    return GRID[i] + 0.5 * (GRID[1] - GRID[0]) * (a - d) / (a - 2 * b + d)


def fitted_barrier(nu, **effects):
    """Barrier that makes the simulated peak fall at TP."""
    guess = barrier(nu)
    return brentq(lambda E: locate_peak(trace(E, nu, **effects)) - TP,
                  guess - 1e4, guess + 1e4, xtol=0.01)


def half_width(log_signal):
    s = np.exp(log_signal - log_signal.max())
    i = int(np.argmax(s))
    left = np.interp(0.5, s[:i + 1], GRID[:i + 1])
    right = np.interp(0.5, s[i:][::-1], GRID[i:][::-1])
    return right - left


# Barriers: formula against a search on simulated spectra
E = np.array([barrier(nu) for nu in NU])
x = E / (R * TP)
E_sim = np.array([fitted_barrier(nu) for nu in NU])
assert np.all(abs(E_sim - E) < 2.0)
gap, gap_sim = E[1] - E[0], E_sim[1] - E_sim[0]
log_ratio = np.log(NU[1] / NU[0])
quick = R * TP * log_ratio
reduction = R * TP * np.log(x[1] / x[0])
log_mean = (x[1] - x[0]) / np.log(x[1] / x[0])
bounds = quick * x / (1 + x)
assert abs(gap_sim - (quick - reduction)) < 3.0
assert abs(gap_sim - quick / (1 + 1 / log_mean)) < 3.0
assert bounds[0] < gap_sim < bounds[1]
assert abs(gap_sim - 22e3) < 500

# Sensitivity to the prefactor, by finite difference of simulated fits
slope_sim = (fitted_barrier(1.1e13) - fitted_barrier(0.9e13)) / np.log(1.1 / 0.9)
assert abs(slope_sim / (R * TP * x[0] / (1 + x[0])) - 1) < 0.005

# Peak width and heating-rate shift
width_factor = (brentq(lambda s: s - np.exp(s) + 1 + np.log(2), 0, 3)
                - brentq(lambda s: s - np.exp(s) + 1 + np.log(2), -5, 0))
width = np.array([half_width(trace(a, nu)) for a, nu in zip(E, NU)])
width_est = width_factor * TP / x
# the leading-order width omits relative corrections of order 1/x
assert np.all(abs(width_est / width - 1) < 0.08)
fast = np.array([locate_peak(trace(a, nu, beta=10.0)) for a, nu in zip(E, NU)])
fast_formula = np.array([
    a / (R * 2 * lambertw(0.5 * np.sqrt(nu * a / (R * 10.0))).real)
    for a, nu in zip(E, NU)])
assert np.all(abs(fast - fast_formula) < 0.01)
near = [locate_peak(trace(E[0], NU[0], beta=b)) for b in (0.9, 1.1)]
assert abs((near[1] - near[0]) / np.log(1.1 / 0.9) / (TP / (x[0] + 2)) - 1) < 0.01

# Prefactor of a flat rigid rod with octane's mass
molar_mass = 8 * 12.011 + 18 * 1.008
mass = molar_mass * atomic_mass
rod_length, site_area = 1.0e-9, 0.5e-18
stiff_cm, soft_cm = 50.0, 30.0
rot_energy = h**2 / (8 * np.pi**2 * mass * rod_length**2 / 12)


def level_sum_prefactors(T):
    """Mobile and pinned prefactors from explicit sums over energy levels."""
    kT = kB * T
    m = np.arange(-1500, 1501)
    J = np.arange(0, 1501)
    v = np.arange(0, 1501)
    box = np.exp(-h**2 * m**2 / (2 * mass * site_area * kT)).sum()**2
    rotor = ((2 * J + 1) * np.exp(-rot_energy * J * (J + 1) / kT)).sum()
    turn = np.exp(-rot_energy * m**2 / kT).sum()
    stiff, soft = [np.exp(-(v + 0.5) * h * c * 100 * q / kT).sum()
                   for q in (stiff_cm, soft_cm)]
    mobile = kT / h * rotor / (turn * stiff * stiff)
    pinned = kT / h * box * rotor / (soft**3 * stiff * stiff)
    return np.array([mobile, pinned])


kT = kB * TP
f_stiff, f_soft = c * 100 * stiff_cm, c * 100 * soft_cm
wavelength2 = h**2 / (2 * np.pi * mass * kT)
nu_closed = np.array([
    f_stiff * np.sqrt(kT / (np.pi * rot_energy)) * h * f_stiff / kT,
    f_stiff * site_area / wavelength2 * kT / rot_energy
    * (h * f_soft / kT)**3 * h * f_stiff / kT])
nu_rod = level_sum_prefactors(TP)
# classical vibrations differ from quantum sums by under one percent here
assert np.all(abs(nu_rod / nu_closed - 1) < 0.02)
exponent = np.log(level_sum_prefactors(303.0) / level_sum_prefactors(297.0))
exponent /= np.log(303.0 / 297.0)
assert np.all(abs(exponent - np.array([-0.5, -2.0])) < 0.03)
assert nu_rod[1] > 100 * nu_rod[0]
E_rod = np.array([barrier(nu) for nu in nu_rod])

# Effects left out of the simple model
w = 4000.0
repel = np.array([fitted_barrier(nu, w=w) for nu in NU]) - E
attract = np.array([fitted_barrier(nu, w=-w) for nu in NU]) - E
assert abs(repel[1] - repel[0]) < 500 and abs(attract[1] - attract[0]) < 500
coverage_peaks = [locate_peak(trace(E[0], NU[0], theta0=q, w=w))
                  for q in (0.25, 1.0)]
plain_peaks = [locate_peak(trace(E[0], NU[0], theta0=q)) for q in (0.25, 1.0)]
assert abs(plain_peaks[0] - plain_peaks[1]) < 0.002
assert coverage_peaks[0] - coverage_peaks[1] > 1.0

powers = np.array([-0.5, -2.0])
thermal = np.array([fitted_barrier(nu, n=n) for nu, n in zip(NU, powers)]) - E
assert np.all(abs(thermal + powers * R * TP / (x + 1)) < 6.0)

sample_area, pump_speed = 1e-4, 0.1
mean_speed = np.sqrt(8 * kT / (np.pi * mass))
rho = sample_area * mean_speed / (4 * pump_speed)
readsorb = np.array([fitted_barrier(nu, rho=rho) for nu in NU]) - E


def gas_and_surface(T, y, ratio=1.0, pump_rate=100.0):
    """Surface coverage and gas content, with explicit readsorption."""
    theta, gas = y
    net = (NU[0] * np.exp(-E[0] / (R * T)) * theta
           - ratio * pump_rate * (1 - theta) * gas)
    return [-net, net - pump_rate * gas]


full = solve_ivp(gas_and_surface, (GRID[0], GRID[-1]), [1.0, 0.0],
                 method="LSODA", t_eval=GRID, rtol=1e-9, atol=1e-13)
assert full.success
full_peak = locate_peak(np.log(np.maximum(full.y[1], 1e-300)))
reduced_peak = locate_peak(trace(E[0], NU[0], rho=1.0))
# the gas signal lags by about one pumping time, 0.01 s
assert abs(full_peak - reduced_peak) < 0.05
assert reduced_peak - TP > 1.0

hot = np.array([barrier(nu, TP + 5) for nu in NU]) - E

to_eV = 1 / (N_A * e)
print(f"Peak temperature: {TP:.0f} K; heating rate: {BETA:.0f} K/s")
print(f"R*Tp: {R*TP/1e3:.4f} kJ/mol")
for i, nu in enumerate(NU):
    start = np.log(nu * TP / BETA)
    first = start - np.log(start)
    second = start - np.log(first)
    print(f"--- Prefactor {nu:.0e} 1/s")
    print(f"ln(nu*Tp/beta): {start:.3f}; iterates of x: {first:.3f}, {second:.3f}")
    print(f"Converged x: {x[i]:.3f}; ln x: {np.log(x[i]):.3f}")
    print(f"Barrier, formula: {E[i]/1e3:.2f} kJ/mol = {E[i]*to_eV:.3f} eV")
    print(f"Barrier, simulated fit: {E_sim[i]/1e3:.2f} kJ/mol")
    print(f"Rate constant at peak: {BETA*x[i]/TP:.4f} 1/s")
    print(f"Peak width, simulated: {width[i]:.1f} K; estimate: {width_est[i]:.1f} K")
    print(f"Peak at 10 K/s, simulated: {fast[i]:.1f} K; formula: {fast_formula[i]:.1f} K")
print("--- Difference between the two readings")
print(f"ln(nu2/nu1): {log_ratio:.3f}")
print(f"Quick estimate R*Tp*ln(nu2/nu1): {quick/1e3:.2f} kJ/mol")
print(f"Reduction R*Tp*ln(x2/x1): {reduction/1e3:.2f} kJ/mol")
print(f"Barrier increase, formula: {gap/1e3:.2f} kJ/mol = {gap*to_eV:.3f} eV")
print(f"Barrier increase, simulated: {gap_sim/1e3:.2f} kJ/mol")
print(f"Lower and upper bounds: {bounds[0]/1e3:.2f}, {bounds[1]/1e3:.2f} kJ/mol")
print(f"Logarithmic mean of x: {log_mean:.3f}")
print(f"Activation entropy increase: {R*log_ratio:.1f} J/(mol K)")
print(f"Width factor: {width_factor:.3f}")
print("--- Flat rod with octane's mass")
print(f"Molar mass: {molar_mass:.1f} g/mol; length: {rod_length*1e9:.1f} nm")
print(f"Site area: {site_area*1e18:.1f} nm^2")
print(f"Normal and tilt modes: {stiff_cm:.0f} 1/cm")
print(f"Lateral and in-plane turning modes: {soft_cm:.0f} 1/cm")
print(f"kT/h: {kT/h:.2e} 1/s")
for name, nu, n, a in zip(("Mobile", "Pinned"), nu_rod, exponent, E_rod):
    print(f"{name}: prefactor {nu:.1e} 1/s; T exponent {n:.2f}; barrier {a/1e3:.1f} kJ/mol")
print("--- Neglected effects: barrier shifts for 1e13, 1e17; change of difference")
print(f"Interaction strength: {w/1e3:.0f} kJ/mol per monolayer; initial coverage: 1")
print("Repulsion and attraction rows give the shift of the zero-coverage barrier")
for name, d in (("Repulsion", repel), ("Attraction", attract),
                ("Prefactor exponents -0.5, -2", thermal),
                ("Readsorption", readsorb), ("Peak read 5 K too high", hot)):
    print(f"{name}: {d[0]/1e3:+.2f}, {d[1]/1e3:+.2f}; {(d[1]-d[0])/1e3:+.2f} kJ/mol")
print(f"Repulsive peak, 1e13 1/s, coverage 0.25: {coverage_peaks[0]:.1f} K")
print(f"Repulsive peak, 1e13 1/s, coverage 1: {coverage_peaks[1]:.1f} K")
print(f"Sample area: {sample_area*1e4:.0f} cm^2; pumping speed: {pump_speed*1e3:.0f} L/s")
print(f"Sticking probability: 1; readsorption ratio rho: {rho:.3f}")
print("all good")
```

Output:

```
Peak temperature: 300 K; heating rate: 1 K/s
R*Tp: 2.4943 kJ/mol
--- Prefactor 1e+13 1/s
ln(nu*Tp/beta): 35.637; iterates of x: 32.064, 32.170
Converged x: 32.166; ln x: 3.471
Barrier, formula: 80.23 kJ/mol = 0.832 eV
Barrier, simulated fit: 80.23 kJ/mol
Rate constant at peak: 0.1072 1/s
Peak width, simulated: 21.9 K; estimate: 22.8 K
Peak at 10 K/s, simulated: 321.6 K; formula: 321.6 K
--- Prefactor 1e+17 1/s
ln(nu*Tp/beta): 44.848; iterates of x: 41.044, 41.133
Converged x: 41.131; ln x: 3.717
Barrier, formula: 102.59 kJ/mol = 1.063 eV
Barrier, simulated fit: 102.59 kJ/mol
Rate constant at peak: 0.1371 1/s
Peak width, simulated: 17.3 K; estimate: 17.8 K
Peak at 10 K/s, simulated: 316.9 K; formula: 316.9 K
--- Difference between the two readings
ln(nu2/nu1): 9.210
Quick estimate R*Tp*ln(nu2/nu1): 22.97 kJ/mol
Reduction R*Tp*ln(x2/x1): 0.61 kJ/mol
Barrier increase, formula: 22.36 kJ/mol = 0.232 eV
Barrier increase, simulated: 22.36 kJ/mol
Lower and upper bounds: 22.28, 22.43 kJ/mol
Logarithmic mean of x: 36.465
Activation entropy increase: 76.6 J/(mol K)
Width factor: 2.446
--- Flat rod with octane's mass
Molar mass: 114.2 g/mol; length: 1.0 nm
Site area: 0.5 nm^2
Normal and tilt modes: 50 1/cm
Lateral and in-plane turning modes: 30 1/cm
kT/h: 6.25e+12 1/s
Mobile: prefactor 2.2e+13 1/s; T exponent -0.51; barrier 82.2 kJ/mol
Pinned: prefactor 7.1e+16 1/s; T exponent -2.01; barrier 101.8 kJ/mol
--- Neglected effects: barrier shifts for 1e13, 1e17; change of difference
Interaction strength: 4 kJ/mol per monolayer; initial coverage: 1
Repulsion and attraction rows give the shift of the zero-coverage barrier
Repulsion: +3.15, +3.12; -0.03 kJ/mol
Attraction: -3.00, -2.98; +0.02 kJ/mol
Prefactor exponents -0.5, -2: +0.04, +0.12; +0.08 kJ/mol
Readsorption: -0.03, -0.03; -0.00 kJ/mol
Peak read 5 K too high: +1.38, +1.75; +0.37 kJ/mol
Repulsive peak, 1e13 1/s, coverage 0.25: 297.2 K
Repulsive peak, 1e13 1/s, coverage 1: 288.5 K
Sample area: 1 cm^2; pumping speed: 100 L/s
Sticking probability: 1; readsorption ratio rho: 0.059
all good
```
